# Drude and Interband Weights of a Half-Filled Cosine Band: verification in Python

```python
"""Result under test: for electrons half filling the lowest band of
V(x) = V0 cos(2 pi x / a), Drude weight + interband weight = n/m (bare mass).

Symbols: a = period (nm), V0 = amplitude (eV), n = 1/a = electron density with
two spins, k_fermi = pi/(2a), C = hbar^2/m (eV nm^2), E_R = C pi^2/(2 a^2).
Re sigma = pi e^2 W_D delta(omega) + interband part, whose integral over
positive omega is (pi e^2/2) W_I. Weights are in units of n/m unless stated.
Momentum matrices are divided by hbar and so are in 1/nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, mathieu_a, mathieu_b

C = sc.hbar**2 / sc.m_e / sc.e * 1e18
HBAR = sc.hbar / sc.e * 1e15                 # eV fs
a = 0.4
V0 = 2.0
k_fermi = np.pi / (2 * a)
E_R = C * np.pi**2 / (2 * a**2)


def bloch(k, couplings, waves=10, period=a):
    """Bands for V = sum_s couplings[s] cos(2 pi s x / period)."""
    k = np.atleast_1d(np.asarray(k, float))
    j = np.arange(-waves, waves + 1)
    wave_k = k[:, None] + 2 * np.pi * j / period
    potential = np.zeros((j.size, j.size))
    for s, amplitude in couplings.items():
        potential += amplitude / 2 * (np.eye(j.size, k=s) + np.eye(j.size, k=-s))
    h = potential + (C / 2 * wave_k**2)[:, :, None] * np.eye(j.size)
    energy, vectors = np.linalg.eigh(h)
    return energy, vectors, wave_k


def momentum_from(band, vectors, wave_k):
    """Momentum elements between the given band and all bands."""
    return np.einsum('kjc,kj,kj->kc', vectors, wave_k, vectors[:, :, band])


def strengths(energy, vectors, wave_k):
    """Terms 2 C |K_c1|^2 / (E_c - E_1) for all upper bands c."""
    elements = momentum_from(0, vectors, wave_k)[:, 1:]
    gaps = energy[:, 1:] - energy[:, :1]
    return 2 * C * elements**2 / gaps, gaps


def occupied_nodes(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return k_fermi * x, k_fermi * w * a / np.pi


def drude(v, waves=10):
    """Drude weight from the Fermi velocity."""
    _, vec, wk = bloch(k_fermi, {1: v}, waves)
    return 2 * a / np.pi * momentum_from(0, vec, wk)[0, 0]


def interband(v, waves=10, count=40):
    """Interband weight from momentum elements, one entry per upper band."""
    k, w = occupied_nodes(count)
    s, _ = strengths(*bloch(k, {1: v}, waves))
    return w @ s


# Band edges against Mathieu characteristic values
edges = bloch([0, np.pi / a], {1: V0})[0]
q = V0 / (2 * E_R)
bottom, top = E_R * mathieu_a(0, q), E_R * mathieu_b(1, q)
assert abs(edges[0, 0] - bottom) < 1e-7
assert abs(edges[1, 0] - top) < 1e-7
assert abs(edges[1, 1] - E_R * mathieu_a(1, q)) < 1e-7
bandwidth = edges[1, 0] - edges[0, 0]
edge_gap = edges[1, 1] - edges[1, 0]


# Fermi velocity by integrating the Schroedinger equation over one cell
def transfer_trace(e):
    def rhs(x, y):
        factor = 2 / C * (V0 * np.cos(2 * np.pi * x / a) - e)
        return [y[1], factor * y[0], y[3], factor * y[2]]
    y = solve_ivp(rhs, (0, a), [1, 0, 0, 1], method='DOP853',
                  rtol=1e-11, atol=1e-12).y[:, -1]
    return y[0] + y[3]


e_fermi = brentq(transfer_trace, bottom, top, xtol=1e-11)
step = 1e-3
trace_slope = (transfer_trace(e_fermi + step)
               - transfer_trace(e_fermi - step)) / (2 * step)
slope_cell = -2 * a / trace_slope            # dE/dk in eV nm
drude_cell = 2 * a * slope_cell / (np.pi * C)
W_D = drude(V0)
W_bands = interband(V0)
W_I = W_bands.sum()
assert abs(e_fermi - bloch(k_fermi, {1: V0})[0][0, 0]) < 1e-7
assert abs(drude_cell - W_D) < 1e-5          # finite-difference step error
assert abs(drude_cell + W_I - 1) < 1e-5
v_fermi = slope_cell * 1e-9 * sc.e / sc.hbar

# Band curvature by finite differences against the sum over upper bands
k_test, dk = 0.3 * np.pi / a, 1e-3
e3 = bloch([k_test - dk, k_test, k_test + dk], {1: V0})[0][:, 0]
curvature_fd = (e3[0] - 2 * e3[1] + e3[2]) / dk**2 / C
curvature_sum = 1 - strengths(*bloch(k_test, {1: V0}))[0].sum()
assert abs(curvature_fd - curvature_sum) < 1e-5

# Interband window of the lowest transition
window = bloch(np.linspace(0, k_fermi, 101), {1: V0})[0]
first_gap = window[:, 1] - window[:, 0]
assert np.all(np.diff(first_gap) < 0)
onset, upper = first_gap[-1], first_gap[0]

# Current after a momentum kick, propagated in time
k, w = occupied_nodes(160)
en0, vec0, wk0 = bloch(k, {1: V0}, 7)
s0, gaps0 = strengths(en0, vec0, wk0)
kick = 1e-3
en1, vec1, wk1 = bloch(k + kick, {1: V0}, 7)
amplitudes = np.einsum('kjn,kj->kn', vec1, vec0[:, :, 0])


def kicked_current(t):
    psi = np.matmul(vec1, (amplitudes * np.exp(-1j * en1 * t / HBAR))[:, :, None])
    return w @ np.sum(wk1 * np.abs(psi[:, :, 0])**2, axis=1) / kick


sample_times = [0.0, 0.2, 0.4, 1.0, 3.0]
kicked = [kicked_current(t) for t in sample_times]
for t, current in zip(sample_times, kicked):
    predicted = W_D + w @ np.sum(s0 * np.cos(gaps0 * t / HBAR), axis=1)
    assert abs(current - predicted) < 1e-4   # second order in the kick
duration = 40.0
times = np.linspace(0, duration, 2001)
hann = np.sin(np.pi * times / duration)**2
average = hann @ np.array([kicked_current(t) for t in times]) / hann.sum()
assert abs(average - W_D) < 1e-3

# Sum rule over a wide range of amplitudes
table = []
for v in [0.0, 1.0, 2.0, 4.0, 8.0, 16.0]:
    d, i = drude(v), interband(v).sum()
    assert abs(d + i - 1) < 1e-8
    table.append((v, d, i, d + i))
assert abs(table[0][1] - 1) < 1e-12
assert all(x[1] > y[1] for x, y in zip(table, table[1:]))

# Weak and deep limits
weak = 0.02
weak_coefficient = (1 - drude(weak * E_R)) / weak**2
assert abs(weak_coefficient - 2 / 9) < 1e-3
deep = 8.0
deep_edges = bloch([0, np.pi / a], {1: deep * E_R})[0][:, 0]
deep_drude = drude(deep * E_R)
deep_estimate = np.pi * (deep_edges[1] - deep_edges[0]) / (2 * E_R)
assert abs(deep_drude / deep_estimate - 1) < 1e-2

# Convergence, and the sum rule in a three-wave basis
shift_basis = W_D - drude(V0, 5)
shift_mesh = W_I - interband(V0, 10, 20).sum()
small_drude, small_inter = drude(V0, 1), interband(V0, 1).sum()
assert abs(shift_basis) < 1e-8 and abs(shift_mesh) < 1e-8
assert abs(small_drude + small_inter - 1) < 1e-8
assert abs(small_drude - W_D) > 1e-6

# Room temperature, with the chemical potential fixed by the density
kT = sc.k * 300 / sc.e
grid = -np.pi / a + 2 * np.pi / a * (np.arange(2000) + 0.5) / 2000
en, vec, wk = bloch(grid, {1: V0}, 7)


def density_error(mu):
    return 2 * expit((mu - en) / kT).sum(axis=1).mean() - 1


mu = brentq(density_error, bottom, top, xtol=1e-12)
f = expit((mu - en) / kT)
hot_drude = hot_inter = 0.0
for band in (0, 1):
    elements = momentum_from(band, vec, wk)
    fb = f[:, band]
    hot_drude += 2 * np.mean(C * elements[:, band]**2 * fb * (1 - fb) / kT)
    up = slice(band + 1, None)
    terms = (2 * C * elements[:, up]**2 * (fb[:, None] - f[:, up])
             / (en[:, up] - en[:, band:band + 1]))
    hot_inter += 2 * np.mean(terms.sum(axis=1))
assert abs(hot_drude + hot_inter - 1) < 1e-6

# Paired atoms at zero temperature: an extra potential of period 2a fills a whole band
V_pair = 0.1
pair = {2: V0, 1: V_pair}
pair_grid = -k_fermi + 2 * k_fermi * np.arange(2000) / 2000
s_pair, gaps_pair = strengths(*bloch(pair_grid, pair, 14, 2 * a))
pair_total = s_pair.sum(axis=1).mean()
pair_low = np.where(gaps_pair < onset / 2, s_pair, 0).sum(axis=1).mean()
pair_gap = gaps_pair[:, 0].min()
_, vec_edge, wk_edge = bloch(k_fermi, pair, 14, 2 * a)
pair_drude = 2 * a / np.pi * momentum_from(0, vec_edge, wk_edge)[0, 0]
assert abs(pair_drude) < 1e-8
assert abs(pair_total - 1) < 1e-8
assert abs(pair_low - W_D) < 1e-2

# Remaining scales and the main results in SI units
lifetime = 10.0
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * a * 1e-9)
si = sc.e**2 / (a * 1e-9 * sc.m_e)

print(f"period a = {a:.2f} nm; amplitude V0 = {V0:.2f} eV")
print(f"density n = {1 / a:.3f} per nm; k_F = {k_fermi:.4f} per nm")
print(f"hbar^2/m = {C:.6f} eV nm^2; E_R = {E_R:.4f} eV; V0/E_R = {V0 / E_R:.4f}")
print(f"lowest band: bottom {bottom:.4f} eV, top {top:.4f} eV")
print(f"bandwidth = {bandwidth:.4f} eV; gap at zone edge = {edge_gap:.4f} eV")
print(f"Fermi energy = {e_fermi:.4f} eV; Fermi velocity = {v_fermi:.4e} m/s")
print(f"band 1 to 2 absorption: {onset:.4f} to {upper:.4f} eV")
print(f"curvature at k = 0.3 pi/a (units 1/m): differences {curvature_fd:.6f},"
      f" band sum {curvature_sum:.6f}")
print(f"Drude weight: plane waves {W_D:.6f}, cell integration {drude_cell:.6f} n/m")
print(f"interband weight = {W_I:.6f} n/m; sum = {W_D + W_I:.8f} n/m")
print(f"interband weight (split not converged in k) to band 2 = {W_bands[0]:.6f} n/m;"
      f" to all higher bands = {W_bands[1:].sum():.6f} n/m")
print(f"optical mass n/W_D = {1 / W_D:.4f} bare masses")
print(f"e^2 W_D = {si * W_D:.3f}, e^2 W_I = {si * W_I:.3f},"
      f" e^2 n/m = {si:.3f} S m/s")
print("V0 (eV), Drude, interband, sum (n/m):")
for row in table:
    print("  {:5.1f}  {:.6f}  {:.6f}  {:.8f}".format(*row))
print("time after kick (fs), current (n hbar kappa/m):")
for t, current in zip(sample_times, kicked):
    print(f"  {t:.1f}  {current:.5f}")
print(f"Hann-weighted average current over {duration:.0f} fs = {average:.5f}")
print(f"weak limit: (1 - Drude)/(V0/E_R)^2 = {weak_coefficient:.5f};"
      f" 2/9 = {2 / 9:.5f}")
print(f"deep limit, V0 = {deep:.0f} E_R: Drude {deep_drude:.6f},"
      f" bandwidth estimate {deep_estimate:.6f} n/m")
print(f"Drude shift, 11 to 21 waves = {shift_basis:.1e} n/m")
print(f"total interband shift, 20 to 40 k nodes = {shift_mesh:.1e} n/m")
print(f"three waves only: Drude {small_drude:.6f}, interband {small_inter:.6f},"
      f" sum {small_drude + small_inter:.8f} n/m")
print(f"300 K: kT = {kT:.5f} eV; Drude {hot_drude:.6f},"
      f" interband {hot_inter:.6f} n/m")
print(f"change of Drude weight at 300 K = {hot_drude - W_D:.2e} n/m")
print(f"zero temperature, pairing amplitude {V_pair:.2f} eV: gap = {pair_gap:.4f} eV;"
      f" Drude = {abs(pair_drude):.1e} n/m")
print(f"paired chain: interband total {pair_total:.8f} n/m,"
      f" below {onset / 2:.3f} eV {pair_low:.6f} n/m")
print(f"lifetime {lifetime:.0f} fs: hbar/lifetime = {HBAR / lifetime:.4f} eV")
print(f"bare Coulomb energy at distance a = {coulomb:.3f} eV;"
      f" ratio to bandwidth = {coulomb / bandwidth:.2f}")
print("no test failed")
```

Printed output:

```
period a = 0.40 nm; amplitude V0 = 2.00 eV
density n = 2.500 per nm; k_F = 3.9270 per nm
hbar^2/m = 0.076200 eV nm^2; E_R = 2.3502 eV; V0/E_R = 0.8510
lowest band: bottom -0.2087 eV, top 1.2998 eV
bandwidth = 1.5085 eV; gap at zone edge = 1.9944 eV
Fermi energy = 0.3153 eV; Fermi velocity = 3.9157e+05 m/s
band 1 to 2 absorption: 5.1310 to 9.5740 eV
curvature at k = 0.3 pi/a (units 1/m): differences 0.865787, band sum 0.865786
Drude weight: plane waves 0.861321, cell integration 0.861321 n/m
interband weight = 0.138679 n/m; sum = 1.00000000 n/m
interband weight (split not converged in k) to band 2 = 0.119041 n/m; to all higher bands = 0.019638 n/m
optical mass n/W_D = 1.1610 bare masses
e^2 W_D = 60.679, e^2 W_I = 9.770, e^2 n/m = 70.449 S m/s
V0 (eV), Drude, interband, sum (n/m):
    0.0  1.000000  0.000000  1.00000000
    1.0  0.961327  0.038673  1.00000000
    2.0  0.861321  0.138679  1.00000000
    4.0  0.605518  0.394482  1.00000000
    8.0  0.258815  0.741185  1.00000000
   16.0  0.054481  0.945519  1.00000000
time after kick (fs), current (n hbar kappa/m):
  0.0  1.00000
  0.2  0.79437
  0.4  0.81654
  1.0  0.82911
  3.0  0.87447
Hann-weighted average current over 40 fs = 0.86132
weak limit: (1 - Drude)/(V0/E_R)^2 = 0.22220; 2/9 = 0.22222
deep limit, V0 = 8 E_R: Drude 0.033513, bandwidth estimate 0.033514 n/m
Drude shift, 11 to 21 waves = 0.0e+00 n/m
total interband shift, 20 to 40 k nodes = 1.1e-15 n/m
three waves only: Drude 0.863678, interband 0.136322, sum 1.00000000 n/m
300 K: kT = 0.02585 eV; Drude 0.860562, interband 0.139438 n/m
change of Drude weight at 300 K = -7.58e-04 n/m
zero temperature, pairing amplitude 0.10 eV: gap = 0.0595 eV; Drude = 4.2e-15 n/m
paired chain: interband total 1.00000000 n/m, below 2.566 eV 0.862037 n/m
lifetime 10 fs: hbar/lifetime = 0.0658 eV
bare Coulomb energy at distance a = 3.600 eV; ratio to bandwidth = 2.39
no test failed
```
